# Why a neutral germanium vacancy in GeTe supplies two holes

**Question.** A germanium atom brings four valence electrons into GeTe. When the neutral atom is taken out, all four leave with it. Why does the crystal then have two holes in its valence band, and not four or none?

**Answer.** A hole is an empty state in the valence band, so two things have to be counted: the electrons that leave and the valence-band states that leave. A neutral Ge atom takes away four electrons. It also takes away one valence orbital, which is two spin states. The remaining valence band is therefore short of two electrons. The electron count is plain. The state count needs an argument, because the valence bands are mixtures of Ge and Te orbitals.

## The two counts

Take a crystal of $N$ Ge–Te pairs. Ge has the configuration $s^2p^2$ and Te has $s^2p^4$, so there are $10N$ valence electrons. Each atom contributes one s and three p orbitals. Order them by energy: Te s is lowest, then Ge s, then Te p, and Ge p is highest. The first three kinds make $1+1+3=5$ orbitals per pair, which hold ten electrons with spin. Without coupling between the atoms they are full, and the three Ge p orbitals are empty.

Call the set of Te s, Te p and Ge s orbitals $A$, and the set of Ge p orbitals $B$. Suppose for the moment that the valence band has as many states as $A$ has orbitals, with or without vacancies. Let a removed atom carry $Z$ electrons and $n$ orbitals of $A$. Then

$$
\text{holes}=2(5N-n)-(10N-Z)=Z-2n .
$$

For Ge, $Z=4$ and $n=1$, which gives two holes. The three Ge p orbitals that also disappear lower the number of conduction-band states, which were empty.

The Ge s pair drops out of the balance: it takes two electrons and two states with it. What remains is the number of electrons that Ge has handed to states of Te p descent. This is the meaning of the formal charge $\text{Ge}^{2+}$.

For a Te atom, $Z=6$ and $n=4$, so $Z-2n=-2$: a Te vacancy leaves two electrons too many, and they go into states above the valence band. Removing a Ge and a Te atom together gives $10-2\cdot5=0$.

## Why orbital weight is not the right count

One might try to count the lost states by asking how much of the valence band sits on the Ge atom. In the model specified below, a 64-site cell gives 0.988 of the s orbital and 0.619 of the three p orbitals, together 1.608 orbitals (added before rounding; a fine mesh of wavevectors gives 1.72), or 3.2 spin states. Subtracting this from four electrons would give 0.8 holes (0.6 with the fine-mesh weight), which is wrong.

The error lies in treating the other atoms as unchanged. Before the removal, the 160 valence orbitals of the cell have a weight $160-1.608=158.392$ on the other atoms. Afterwards there are 159 valence orbitals, all on those atoms. Their weight has grown by 0.608, because orbitals that had been shared with Ge are now made of the remaining atoms alone. The number of states is an integer although the weight on an atom is not. It has to be found from the gap.

## The gap fixes the number of states

Let $H$ be the one-electron Hamiltonian matrix, with $n_A$ orbitals in $A$ and $n_B$ in $B$. Let $\alpha$ be the largest expectation value of $H$ for a normalized state built from $A$ alone, and $\beta$ the smallest for a state built from $B$ alone. Assume $\alpha<\beta$. The coupling between $A$ and $B$ may have any strength.

Consider the eigenstates with energy below $\beta$. If there were more than $n_A$ of them, the space they span and the space $B$ would have dimensions adding up to more than $n_A+n_B$, so they would share a nonzero vector. As a vector of $B$ it would have an expectation value of at least $\beta$. As a combination of eigenstates below $\beta$ it would have a smaller one. This is impossible, so at most $n_A$ levels lie below $\beta$. By the same reasoning, at most $n_B$ levels lie above $\alpha$.

Since $\alpha<\beta$, each level is below $\beta$ or above $\alpha$, and a level between the two is counted in both groups. Hence

$$
(n_A+n_B)+N_{\text{between}}
=N_{<\beta}+N_{>\alpha}\le n_A+n_B .
$$

It follows that $N_{\text{between}}=0$, that $n_A$ levels lie at or below $\alpha$, and that $n_B$ lie at or above $\beta$. This is the state count assumed above. It remains to show that $\alpha<\beta$ holds for GeTe and survives the removal of atoms.

## The condition in a tight-binding crystal

Use the rocksalt structure with hopping between nearest neighbours, independent electrons and no relaxation. Energies are measured from the Te p level. The levels are $E_s=-5$ eV for Ge s, $E_p=0$ for Te p, $E_{s'}=-10$ eV for Te s and $E_{p'}=3$ eV for Ge p. These are round model parameters.

All neighbours of Ge are Te, so Ge p orbitals do not couple to one another. Every state built from $B$ has the energy $E_{p'}$, and $\beta=E_{p'}=3$ eV.

For $\alpha$, let $V=1.2$ eV be the hopping from Ge s to a Te p orbital along the bond. It changes sign between opposite neighbours, because a p orbital is odd. Let $q_i$ be the wavevector component $k_i$ times the bond length. The two neighbours along axis $i$ then give the coupling

$$
V\left(e^{iq_i}-e^{-iq_i}\right)=2iV\sin q_i .
$$

At the zone-boundary point L, $q=(\pi/2,\pi/2,\pi/2)$ and all three sines are 1. Ge s couples to the one Te p combination along the (111) axis with strength $\sqrt3\cdot2V$. The Ge s–Te s coupling is $g=2V_{ss}\sum_i\cos q_i$, which vanishes there. The two-level problem is

$$
(E-E_s)(E-E_p)=12V^2 ,
$$

with the upper root

$$
E_v=\frac{E_s+E_p}{2}+\sqrt{\left(\frac{E_p-E_s}{2}\right)^2+12V^2}.
$$

The numbers are $E_v=-2.5+\sqrt{6.25+17.28}=2.351$ eV.

No other wavevector gives a higher value. Eliminating the Te amplitudes from the equations for set $A$, for an energy above $E_p$, leaves

$$
F(E)=E-E_s-\frac{4V^2\sum_i\sin^2q_i}{E-E_p}-\frac{g^2}{E-E_{s'}}=0 .
$$

$F$ rises with $E$, so its root lies at or below $E_v$ if $F(E_v)\ge0$. Write $C=\sum_i\cos^2q_i$, so that $\sum_i\sin^2q_i=3-C$. The Cauchy inequality gives $g^2\le12V_{ss}^2C$. Multiplying $F(E_v)$ by $E_v-E_p$ and using the equation for $E_v$,

$$
(E_v-E_p)F(E_v)\ge4C\left[V^2-3V_{ss}^2\,\frac{E_v-E_p}{E_v-E_{s'}}\right].
$$

With $V_{ss}=-0.6$ eV the second term in the bracket is $3\cdot0.36\cdot2.351/12.351=0.21$ eV², against $V^2=1.44$ eV². The bracket is positive, and the maximum is reached only for $C=0$, which means at the four inequivalent L points. Thus $\alpha=E_v$.

The full crystal has the same edges. At L the coupling between Te p and Ge p contains cosines and vanishes, so the state at $E_v$ has no Ge p part and is an eigenstate. Two of the three Ge p combinations at L also remain uncoupled, at 3 eV. The gap of the model is therefore $3-2.351=0.649$ eV. With the p–p hoppings used here (2.0 and $-0.4$ eV), one Ge p combination also stays uncoupled along lines through L such as $\cos q_x=\cos q_y=\tfrac14\cos q_z$, so the conduction edge is flat along them. This is a feature of the nearest-neighbour model, and its conduction band should not be read as that of GeTe.

The condition can fail. It reaches its limit when $E_v=E_{p'}$, that is, when $12V^2=(3+5)(3-0)=24$ eV², or $V=1.41$ eV with the levels held fixed. Beyond this value the argument no longer assigns the states.

## Why removing atoms does not spoil it

Taking out an atom deletes its rows and columns from $H$. A state on the remaining orbitals of $A$ is also a state of the perfect crystal, with zero amplitude on the missing site, and it has the same expectation value. Removing atoms narrows the choice of states, so the maximum $\alpha$ cannot rise. For the same reason $\beta$ cannot fall. Within this model, the gap stays empty for any number and arrangement of vacancies, and each Ge vacancy removes one valence orbital.

Diagonalizing a periodic cell of 32 pairs tests this. The results are:

- **Perfect cell:** 320 electrons and 320 valence spin states.
- **One Ge vacancy:** 316 electrons and 318 states, hence two holes.
- **One Te vacancy:** 314 electrons and 312 states, hence two excess electrons.
- **One vacancy of each kind, on neighbouring sites:** 310 electrons and 310 states.

The Ge vacancy also gave two holes for three other boundary phases. Six randomly placed Ge vacancies gave twelve holes, with a gap of 0.70 eV, no smaller than that of the perfect crystal.

The count can also be followed from separate atoms. Multiply all hoppings by a factor that grows from 0 to 1. In the cell with one Ge vacancy, the gap shrinks from 3.00 eV through 2.25 eV at half strength to 0.65 eV, and it stays open. No level crosses it on the way, so the number of valence states is that of the uncoupled orbitals.

## Where the two holes sit

The count does not say whether the holes stay near the vacancy. In this model the band-edge states answer that question. The perfect cell has four states at $E_v$, one from each L point. Each has Ge s and Te p amplitude, but no Ge p amplitude. Combine them with coefficients $c_j$, and choose phases such that all four have the same Ge s amplitude on the site to be vacated. If

$$
c_1+c_2+c_3+c_4=0,
$$

the combination vanishes on that site. Removing the atom then changes nothing in its eigenvalue equation. One condition on four coefficients leaves three independent states, still at $E_v$. The diagonalization finds these three levels, with the next one 0.137 eV lower in the 64-site cell and 0.036 eV lower in a 256-site cell. The three orbitals have room for six electrons and contain four.

The composition of these states follows from the two-level problem. The ratio of Ge s to Te p weight is

$$
\frac{(E_v-E_p)^2}{12V^2}=\frac{E_v-E_p}{E_v-E_s}
=\frac{2.351}{7.351}=0.320 ,
$$

so in these band-edge states a fraction $0.320/1.320=0.24$ of the hole is on Ge s and 0.76 on Te p. At the hole density considered below, deeper states take part as well, and the shares become about 0.22 on Ge s, 0.13 on Ge p and 0.65 on Te p.

The six Te neighbours of the vacancy are 6 of 32 Te atoms. A uniform spread would give them $0.758\cdot6/32=0.142$ of the hole; the calculated average over the three states is 0.126. The ratio is 8/9, for the following reason. On the neighbour along $x$, the $p_x$ amplitude is proportional to $\sum_jc_j$ and vanishes. The $p_y$ and $p_z$ amplitudes contain $\sum_jc_js_{jx}s_{jy}$ and $\sum_jc_js_{jx}s_{jz}$, where $s_{ji}=\pm1$ are the signs of the components of L point $j$. These two sign patterns are orthogonal to each other and to $(1,1,1,1)$. With the factor $1/3$ from the normalized (111) directions, each contributes $4/3$ to the sum over the three states. The average is $(4/3+4/3)/3=8/9$ of the uniform value.

In the cell four times larger, the weight on these neighbours is four times smaller, 0.032. The holes are spread through the crystal. The word "neutral" thus describes the atom removed and the crystal as a whole. The site itself, with its surroundings filled as in a full valence band, has charge $-2e$, and the two holes balance it from a distance.

## What the vacancy's charge does

A charge of $-2e$ attracts holes, an effect that plain removal of orbitals leaves out. With a rough electronic dielectric constant $\varepsilon=35$, and with the charge treated as a point on the vacant site, the electron energy on a Te neighbour at 0.30 nm rises by

$$
U=\frac{2e^2}{4\pi\varepsilon_0\varepsilon d}
=\frac{2\cdot1.44\ \text{eV nm}}{35\cdot0.30\ \text{nm}}=0.27\ \text{eV}.
$$

Raising the levels of the six neighbours by $U$ raises $\alpha$ by at most $U$. The count is therefore safe for $U<0.649$ eV. This bound matters because screening is weaker at one bond length than the macroscopic constant suggests. In the formula above, it requires an effective $\varepsilon$ of at least about 15.

With $U=0.27$ eV, the highest valence level moves up by 0.037 eV in the 64-site cell and by 0.009 eV in the 256-site cell. First-order perturbation theory, $U$ times the weight on the neighbours, gives 0.035 and 0.009 eV. The shift falls nearly in proportion to the inverse cell size, as it should for an extended state; a bound level would settle at a fixed height. Doubling $U$ to 0.55 eV gives 0.079 and 0.020 eV, with the same trend and still two holes.

The long tail of the Coulomb potential is absent from these cells. A hydrogenic estimate covers it. The hole mass at L is $0.49\,m_e$ along the axis and $0.044\,m_e$ across it. Using the heavier mass for all directions, which overestimates the binding within this picture, one finds $4\cdot13.6\cdot0.486/35^2=0.022$ eV. A level bound this way would still be one of the $5N-1$ valence orbitals. It would change where a hole sits, not how many there are.

## From the count to a hole density

Take a lattice constant of 0.60 nm, which gives $4/a^3=1.85\times10^{22}$ Ge sites per cm³, and let one site in 128 be vacant. Then

$$
p=\frac{2\cdot1.852\times10^{22}}{128}\ \text{cm}^{-3}
=2.9\times10^{20}\ \text{cm}^{-3}.
$$

Less than one per cent of missing Ge makes a heavily doped p-type conductor. Filling the bands of the perfect crystal with this density at 300 K puts the Fermi level 0.38 eV below the valence-band top. That is about fifteen times $k_BT=0.026$ eV, so the hole gas is degenerate. It is also far more than the hydrogenic binding of 0.022 eV, and at this density the holes screen the vacancies further. Both facts speak against holes trapped one by one. Thermally excited conduction electrons number about $2\times10^3$ cm⁻³ and do not affect the balance.

The masses at L should not be used at this depth. Their density-of-states average is $(0.486\cdot0.044^2)^{1/3}=0.098\,m_e$. Four parabolic valleys would share $p$ as 0.0723 holes per nm³ each, with $k_F=(3\pi^2\cdot0.0723)^{1/3}=1.29$ nm⁻¹ and a Fermi energy of $0.0381\cdot1.289^2/0.0984=0.64$ eV. The actual bands of the model give 0.38 eV, so the parabolic estimate fails at this depth.

## How this bears on real GeTe

Crystalline GeTe, a phase-change material, is p-type with hole densities of roughly $10^{20}$ to $10^{21}$ cm⁻³, and its gap is some tenths of an eV. The example lies in this range, but its levels and hoppings were not fitted to GeTe. At room temperature the crystal is rhombohedral, with alternating short and long bonds. A rough alternation of 15 % in the hoppings leaves two holes and widens the gap of the 64-site vacancy cell to 0.81 eV; the gap of the perfect crystal widens to 0.76 eV. Spin-orbit coupling, with rough p-level splittings of 0.8 eV for Te and 0.2 eV for Ge, also leaves two holes and reduces the gap to 0.54 eV. In this cell $\beta-\alpha$ stays positive in both cases, at 0.645 and 0.475 eV.

One assumption that can fail in a real film is that Ge vacancies are the only charged defects. In the present count each Te vacancy cancels one Ge vacancy: if a quarter as many Te sites as Ge sites were vacant, $p$ would fall by a quarter, to $2.2\times10^{20}$ cm⁻³. Relaxation around the vacancy, the self-consistent rearrangement of charge and electron correlation have not been calculated. They can move levels and localize holes. As long as one-electron bands remain a fair description and the gap between the two families of states stays open, they leave the number at two. The numerical output below lists most of the values used here.

## Computed results

```
Ge s, Ge p, Te s, Te p levels: -5.0, 3.0, -10.0, 0.0 eV
hoppings ss, Ge s-Te p, Te s-Ge p: -0.6, 1.2, 1.2 eV
hoppings pp sigma, pp pi: 2.0, -0.4 eV
lattice constant 0.60 nm, bond 0.30 nm
valence top from formula 2.3508 eV, gap 0.6492 eV
64-site cell: electrons, valence spin states, holes (minus = electrons)
  perfect: 320, 320, 0; edges 2.3508, 3.0000 eV
  Ge vacancy: 316, 318, 2; edges 2.3508, 3.0000 eV
  Te vacancy: 314, 312, -2; edges 2.3508, 3.0000 eV
  Ge+Te pair vacancy: 310, 310, 0; edges 2.3508, 3.0000 eV
three twisted boundary conditions: 2 holes each time
6 random Ge vacancies: 12 holes, gap 0.7016 eV
valence weight on one Ge: s 0.988, p 0.619, sum 1.608 orbitals
hopping scale and gap of the vacancy cell (eV):
  0.00: 3.000, 0.25: 2.793, 0.50: 2.249, 0.75: 1.504, 1.00: 0.649
64 sites: 3 levels at valence top, next 0.1374 eV lower
  hole weight on 6 near Te 0.1263, if uniform 0.1421
256 sites: 3 levels at valence top, next 0.0362 eV lower
  hole weight on 6 near Te 0.0316, if uniform 0.0355
near weight ratio, small/large cell: 4.0000
share of hole on Ge s 0.2423, on Te p 0.7577
vacant Ge fraction 0.781 %, Ge sites 1.852e+22 cm^-3
hole density 2.894e+20 cm^-3
Fermi level below valence top: 0.376 eV (coarser mesh 0.376 eV)
kT at 300 K: 0.0259 eV; conduction electrons 1.7e+03 cm^-3
hole mass at L: along axis 0.486, across 0.044 m_e
hydrogenic binding, charge 2, heavier mass, rough eps 35: 21.6 meV
screened vacancy potential at near Te: 0.274 eV
  near Te raised 0.274 eV, 64 sites: 2 holes, top level +0.0371 eV from valence top
  near Te raised 0.274 eV, 256 sites: 2 holes, top level +0.0094 eV from valence top
  near Te raised 0.549 eV, 64 sites: 2 holes, top level +0.0792 eV from valence top
  near Te raised 0.549 eV, 256 sites: 2 holes, top level +0.0203 eV from valence top
bond alternation 0.15: 2 holes, gap 0.806 eV, A-B separation 0.645 eV
spin-orbit, rough splittings Te 0.8, Ge 0.2 eV: 2 holes
  gap 0.536 eV, A-B separation 0.475 eV
```
